# Exact low-field mobility of a Gaussian-disordered hopping chain

A small polaron is a charge that traps itself on one site by distorting the lattice there. At high enough temperature it moves by thermally activated hops. In a disordered solid the hops also connect sites of unequal energy, so the carrier spends long times on deep sites and must cross high ones. On a chain it cannot walk around either. The question is how much mobility the disorder costs, and one dimension permits a closed answer.

Let the sites have spacing $a$ and independent Gaussian energies $E_i$ of mean zero and standard deviation $\sigma$. Define $x_i=E_i/kT$ and $s=\sigma/kT$. A field $F$ drives the carrier to the right, with $f=eFa/kT$, where $e$ is the magnitude of its charge. The hopping rates are

$$W_{i\to i\pm1}=w_0\exp\left[-\tfrac12(x_{i\pm1}-x_i)\pm\tfrac12 f\right].$$

The symmetric rate $w_0$ is the same on every bond and may depend on temperature. Carriers are so dilute that they neither block nor repel one another. For a long chain in the steady state, the claim is

$$\mu=\frac{ea^2w_0}{kT}\,e^{-3s^2/4}\qquad(F\to0).$$

This is exact for the model just defined; the exponential does not contain the temperature dependence of $w_0$.

At zero field the ratio of the forward to the backward rate on a bond is $e^{-(x_{i+1}-x_i)}$. Occupation probabilities proportional to $e^{-x_i}$ therefore make every bond current vanish. This suggests writing the occupation under a field as $p_i=e^{-x_i}q_i$, where $q_i$ measures the departure from equilibrium. The forward flow on a bond is

$$p_iW_{i\to i+1}=w_0\,q_i\,e^{-x_i}e^{-(x_{i+1}-x_i)/2+f/2}=w_0\,q_i\,e^{-(x_i+x_{i+1})/2}e^{f/2}.$$

The backward flow has the same symmetric exponential, with $q_{i+1}e^{-f/2}$ in place of $q_ie^{f/2}$. With the dimensionless bond resistance $R_i=e^{(x_i+x_{i+1})/2}$, the net current is

$$J=\frac{w_0}{R_i}\left(q_ie^{f/2}-q_{i+1}e^{-f/2}\right).\tag{1}$$

In the steady state nothing accumulates on any site, so $J$ is the same on all bonds.

Close $N$ sites into a ring. At $f=0$ the current vanishes and all $q_i$ equal one constant $\bar q$. To first order in $f$, the factors $e^{\pm f/2}$ become $1\pm f/2$, and in the terms already carrying $f$ each $q_i$ may be replaced by $\bar q$:

$$\frac{J R_i}{w_0}=q_i-q_{i+1}+\bar q f.$$

Summed around the ring, the differences cancel, leaving $J\sum_iR_i=w_0N\bar qf$. Normalization to one carrier, $\sum_ip_i=1$, gives $\bar q=1/\sum_ie^{-x_i}$ to the order needed. Each net crossing of a bond moves the carrier by $a$, and there are $N$ bonds, so $v=aNJ$. Hence

$$v=\frac{a w_0 f N^2}{\left(\sum_i e^{-x_i}\right)\left(\sum_i R_i\right)}.$$

Dividing by $F$ and using $f/F=ea/kT$,

$$\mu_N=\frac{ea^2w_0}{kT}\,\frac{1}{\overline{B}\;\overline{R}},\qquad B_i=e^{-x_i},\tag{2}$$

where the bar is the mean over the ring. This holds for any set of energies. $\overline B$ counts the time lost on deep sites; $\overline R$ is a series resistance, dominated by high pairs.

For a long ring the sample means tend to averages over the distribution. The $B_i$ are independent. Neighbouring $R_i$ share a site, but for even $N$ the even-numbered bonds are mutually independent, as are the odd-numbered ones, so the law of large numbers applies to each half. Completing the square in the Gaussian integral gives

$$\langle e^{tx}\rangle=\int\frac{dx}{\sqrt{2\pi}\,s}\,e^{tx-x^2/2s^2}
=e^{t^2s^2/2}\int\frac{dx}{\sqrt{2\pi}\,s}\,e^{-(x-ts^2)^2/2s^2}=e^{t^2s^2/2}.$$

With $t=-1$, $\langle B\rangle=e^{s^2/2}$. With $t=\tfrac12$ for each of two independent sites, $\langle R\rangle=(e^{s^2/8})^2=e^{s^2/4}$. Their product is $e^{3s^2/4}$, which proves the claim. Two thirds of the exponent come from trapping and one third from series resistance.

Diffusion gives the same factor. With no field but a slow variation of $q$, equation (1) reads $JR_i/w_0=q_i-q_{i+1}$. Summed over $N$ bonds, $JN\langle R\rangle/w_0=q_0-q_N$. The carrier density per length, averaged over many sites, is $q\langle B\rangle/a$, so Fick's law reads $J=D\langle B\rangle(q_0-q_N)/(Na^2)$. Comparison yields $D=a^2w_0/(\langle B\rangle\langle R\rangle)=\mu kT/e$.

The completed square also shows which energies matter. Weighting by $B$ moves the mean of $x$ to $-s^2$, where the carriers sit. Weighting by $R$ moves the mean of each site of a bond to $+s^2/2$, where the resistance lies. The separation, $\tfrac32s^2kT=\tfrac32\sigma^2/kT$, is the activation energy that disorder adds, as differentiation confirms:

$$-\frac{d}{d(1/kT)}\left[-\frac34\frac{\sigma^2}{(kT)^2}\right]=\frac32\frac{\sigma^2}{kT}.$$

It grows on cooling, so the mobility does not follow a single Arrhenius law.

In this derivation $f$ went to zero before $N$ went to infinity. A long sample in a fixed field calls for the opposite order. Solving (1) for $q_i$,

$$q_i=e^{-f}q_{i+1}+\frac{J}{w_0}e^{-f/2}R_i .$$

Take $f>0$ and insert the relation into itself repeatedly. After $M$ steps the remainder is $e^{-Mf}q_{i+M}$, which vanishes for a statistically uniform steady state, since $q$ does not then grow exponentially along the chain. Thus

$$p_i=\frac{J}{w_0}e^{-f/2}\sum_{n=0}^{\infty}e^{-nf}\,e^{-x_i}e^{(x_{i+n}+x_{i+n+1})/2}.$$

For $n=0$ the site $i$ occurs twice, and the average is $\langle e^{-x_i/2}\rangle\langle e^{x_{i+1}/2}\rangle=e^{s^2/4}$. For $n\ge1$ the three sites differ, and the average is $e^{s^2/2}e^{s^2/4}=e^{3s^2/4}$. Since $\sum_{n\ge1}e^{-nf}=e^{-f}/(1-e^{-f})$,

$$\langle p\rangle=\frac{J}{w_0}e^{-f/2}\left[e^{s^2/4}+e^{3s^2/4}\frac{e^{-f}}{1-e^{-f}}\right].$$

The velocity is $aJ/\langle p\rangle$. Multiplying numerator and denominator by $1-e^{-f}$, and using $e^{f/2}(1-e^{-f})=2\sinh(f/2)$,

$$v=\frac{2aw_0\sinh(f/2)}{e^{3s^2/4}e^{-f}+e^{s^2/4}(1-e^{-f})}.\tag{3}$$

As $f\to0$ this becomes $aw_0f\,e^{-3s^2/4}$: the two orders of limits agree. To next order the denominator is $e^{3s^2/4}[1-f(1-e^{-s^2/2})]$, while $2\sinh(f/2)=f+O(f^3)$. By mirror symmetry of the disorder, for either sign of the field,

$$\frac{\mu(F)}{\mu(0)}=1+|f|\left(1-e^{-s^2/2}\right)+O(f^2).$$

The correction is linear in $|F|$, a cusp that no finite ring has, since its velocity is analytic in $f$; the cusp belongs to the regime $N|f|\gg1$. In the opposite limit of large $f$, (3) gives $v\to aw_0e^{f/2}e^{-s^2/4}$. Backward hops are then negligible, and the mean waiting time per site is $w_0^{-1}e^{-f/2}\langle e^{(x_{i+1}-x_i)/2}\rangle=w_0^{-1}e^{-f/2}e^{s^2/4}$, in agreement.

The master equation was also solved numerically on rings of a million sites at $f=0.01$, without using (2) or (3). In units of $ea^2w_0/kT$, the mobility was 0.4745 for $s=1$, against 0.4724 from the formula, and 0.0456 for $s=2.031$, against 0.0454. The remaining differences are of the size expected from the finite field and the finite sample.

The sample error follows from (2). Let $b_i=B_i/\langle B\rangle$ and $r_i=R_i/\langle R\rangle$. For small fluctuations, $\ln\mu_N$ departs from its limit by $-\frac1N\sum_i(b_i+r_i-2)$. The variance of this sum contains each site, each bond, two neighbours per bond, and two bonds per site with a further factor two from the cross term:

$$\mathrm{var}(\ln\mu_N)\simeq\frac1N\left[(e^{s^2}-1)+(e^{s^2/2}-1)+2(e^{s^2/4}-1)+4(e^{-s^2/2}-1)\right].$$

The terms come from $\langle b^2\rangle=e^{2s^2-s^2}$, $\langle r^2\rangle=e^{s^2-s^2/2}$, $\langle r_ir_{i+1}\rangle=e^{3s^2/4-s^2/2}$ and $\langle b_ir_i\rangle=e^{s^2/4-3s^2/4}$. The leading $e^{s^2}$ reflects rare deep sites, which make strongly disordered samples slow to average.

The assumed rate is itself a limit. In the Marcus rate for a small polaron with reorganisation energy $\lambda$ and energy change $\Delta$, the exponent is

$$-\frac{(\lambda+\Delta)^2}{4\lambda kT}=-\frac{\lambda}{4kT}-\frac{\Delta}{2kT}-\frac{\Delta^2}{4\lambda kT}.$$

The first term belongs to $w_0$, the second is the rate used here, and the third was dropped. Being even in $\Delta$, it preserves detailed balance and multiplies $R_i$ by $\exp[d^2kT/4\lambda]$, where $d=x_{i+1}-x_i$. Its change with field multiplies both directions of flow equally to first order, and so cancels from the linear current. The Gaussian variables $d$ and $x_i+x_{i+1}$ are uncorrelated, hence independent, and $d$ has variance $2s^2$. From $\langle e^{cd^2}\rangle=(1-4cs^2)^{-1/2}$ with $c=kT/4\lambda$,

$$\mu_{\rm Marcus}=\frac{ea^2w_0}{kT}e^{-3s^2/4}\sqrt{1-\frac{\sigma^2}{\lambda kT}} .$$

The simple factor thus requires $\sigma^2\ll\lambda kT$. At $\sigma^2\ge\lambda kT$ the mean resistance diverges and the long-chain mobility of the Marcus model is zero.

A different rate law changes the exponent itself. Miller–Abrahams rates, $w_0$ downhill and $w_0e^{-\Delta/kT}$ uphill, have bond resistance $e^{\max(x_i,x_{i+1})}$. Its average is twice the contribution from $x_i>x_{i+1}$. Completing the square shifts $x_i$ by $s^2$, and the difference of the two energies has standard deviation $\sqrt2s$, so the average is $2e^{s^2/2}\Phi(s/\sqrt2)$, where $\Phi$ is the normal cumulative distribution. The mobility factor becomes $e^{-s^2}/[2\Phi(s/\sqrt2)]$.

For numbers, take small-polaron hopping in the rough regime of amorphous HfO$_2$ at 400 K: $a=0.35$ nm, $\sigma=0.07$ eV, $\lambda=1.2$ eV and transfer integral $I=0.01$ eV (named J in the program, where it is not the current). These are rounded model inputs, not measured properties. With $kT=0.03447$ eV, $s=2.031$ and $s^2=4.124$. The non-adiabatic rate is

$$w_0=\frac{2\pi}{\hbar}\frac{I^2}{\sqrt{4\pi\lambda kT}}e^{-\lambda/4kT}=2.20\times10^8\ \mathrm{s^{-1}}.$$

Without disorder the mobility would be

$$\frac{ea^2w_0}{kT}=\frac{(3.5\times10^{-8}\,\mathrm{cm})^2(2.20\times10^8\,\mathrm{s^{-1}})}{0.03447\,\mathrm{V}}=7.8\times10^{-6}\ \mathrm{cm^2/Vs}.$$

The averages are $\langle B\rangle=7.86$ and $\langle R\rangle=2.80$, so the disorder factor is $1/(7.86\times2.80)=0.045$ and

$$\mu=3.5\times10^{-7}\ \mathrm{cm^2/Vs}=3.5\times10^{-11}\ \mathrm{m^2/Vs}.$$

Disorder adds $1.5\times0.07^2/0.03447=0.21$ eV to the activation energy at this temperature, beside $\lambda/4=0.30$ eV from the polaron. At 300 K, with the other inputs fixed, the disorder factor is 0.0041 and the mobility $2.7\times10^{-9}$ cm²/Vs, about 130 times lower.

The following corrections are multipliers of the 400 K mobility, each taken alone. By (3), a field of 0.11 MV/cm already raises it by 10 %; at 1 MV/cm the multiplier is 2.4, and at 4 MV/cm, a rough breakdown field, it is 13. The low-field value therefore does not describe operation near breakdown. Marcus curvature gives 0.94, since $\sigma^2/\lambda kT=0.12$.

Nuclear tunnelling can be estimated for one phonon of energy $\hbar\omega=0.05$ eV. With $S=\lambda/\hbar\omega$ and $y=\hbar\omega/2kT$, take as starting point the central peak of the golden-rule time integral, with time shifted by $i\hbar/2kT$:

$$w\propto e^{-\Delta/2kT}\int_{-\pi}^{\pi}d\theta\,\cos\frac{\Delta\theta}{\hbar\omega}\,\exp\left[-S\coth y+\frac{S\cos\theta}{\sinh y}\right].$$

Putting $\cos\theta\simeq1-\theta^2/2$ in the exponent and doing the Gaussian integral gives

$$w\propto e^{-\Delta/2kT}\sqrt{\frac{2\pi\sinh y}{S}}\;e^{-S\tanh(y/2)}\exp\left[-\frac{\Delta^2}{4\lambda kT}\frac{\sinh y}{y}\right].$$

For $y\to0$ this is the Marcus form. Here tunnelling raises $w_0$ by a factor 1.5, while the slightly larger curvature changes 0.94 to 0.93. The symmetric factor $e^{-\Delta/2kT}$ survives. A Landau–Zener estimate, $\pi^{3/2}I^2/(\hbar\omega\sqrt{\lambda kT})=0.055$, is small, as a non-adiabatic rate requires.

Finite filling enters through $n_i=1/(1+e^{x_i}/z)$, with fugacity $z$. In mean field the bond conductance is $n_i(1-n_{i+1})W_{i\to i+1}$, and its inverse factorizes:

$$\frac1{w_0}\left(e^{-x_i/2}+\frac{e^{x_i/2}}z\right)\left(e^{x_{i+1}/2}+ze^{-x_{i+1}/2}\right).$$

The average is $e^{s^2/4}(1+z)^2/(zw_0)$. Dividing the conductance by the carriers per site $c$ gives the mobility factor $e^{-s^2/4}z/[(1+z)^2c]$. At $c=10^{-3}$ it is 4 % above the dilute value. Mean field leaves out correlations between carriers, such as the quick return of a carrier to the deep site it has just left. These lower the current, so 4 % is an upper estimate of the gain. On a single chain such carriers are on average $a/c=350$ nm apart. If many chains are packed side by side at distance $a$, however, the typical distance between carriers is $ac^{-1/3}=3.5$ nm, and their Coulomb energy at that distance, with relative permittivity 20, is 0.021 eV. That is not negligible beside $kT$, so in such a packing the dilute assumption is only approximate at this filling.

Correlations and uneven bonds also change the result. If neighbouring energies have correlation $r$, the variance of $(x_i+x_{i+1})/2$ is $s^2(1+r)/2$, and the mobility factor becomes $e^{-(3+r)s^2/4}$, provided correlations die out along the chain. For $r=0.3$ the multiplier is 0.73. If $\ln w_0$ has an independent Gaussian spread $\delta$, series addition averages $1/w_0$, and the mobility is $e^{-\delta^2/2}$ times its value at the median $w_0$: 0.61 for $\delta=1$. Replacing the rate law by Miller–Abrahams would give a disorder factor of 0.0088 instead of 0.045.

A 20 nm path has 57 sites. Among random rings of that length, the 10th, 50th and 90th percentiles of the mobility are 0.59, 1.4 and 2.7 times the long-chain value. These figures are for a fixed number of carriers on the ring. Between contacts that fix $q$ at both ends, the low-field current depends on $\overline R$ alone, and its spread is narrower. That the typical ring is faster agrees with (2): the logarithm is concave, so $\langle\ln\overline B\rangle\le\ln\langle B\rangle$, likewise for $\overline R$, and the mean of $\ln\mu_N$ lies above its long-chain limit. The variance formula puts a 10 % spread at about 2.4 µm of chain. This is an estimate, because at this disorder rare deep sites make the fluctuations skewed and not truly small.

A real amorphous HfO$_2$ film is a three-dimensional network, and its current may be limited by defects or electrodes instead of by polaron mobility. The chosen $\sigma$ and $I$ are assumptions, and $w_0$ scales as $I^2$, so the absolute mobility is no prediction for the material. The chain assumption can be tested within the model by joining parallel chains with sideways hops and solving the resulting resistor network. Sideways rates of $0.01w_0$ raise the low-field mobility 1.9 times; equal rates in all directions raise it 4.5 times. Enlarging the cross-section from $5\times5$ to $8\times8$ chains raises the latter by 1.5 %, comparable to the sampling error. The value keeps drifting upward in wider and longer samples, so 4.5 is converged only to about 4 %. Even weak side paths let carriers avoid the worst bonds, so the factor $e^{-3s^2/4}$ belongs to isolated chains. The numerical output gives these values in full.

## Computed results

```
Inputs: a = 0.35 nm, sigma = 0.07 eV, lambda = 1.2 eV
Inputs: J = 0.01 eV, phonon = 0.05 eV, T = 400 K, film = 20 nm
Master equation, 1e6 sites, f = 0.01: mobility in e a^2 w0/kT
  s = 0.500: solved 0.83008, exp(-3s^2/4) 0.82903
  s = 1.000: solved 0.47445, exp(-3s^2/4) 0.47237
  s = 1.500: solved 0.18528, exp(-3s^2/4) 0.18498
  s = 2.031: solved 0.04555, exp(-3s^2/4) 0.04536
kT = 0.03447 eV, s = 2.0308, s^2 = 4.1241
Average exp(-x) = 7.8621, average resistance = 2.8039 (1/w0)
Symmetric hop rate w0 = 2.198e+08 1/s
Mobility without disorder = 7.812e-06 cm2/Vs
Disorder factor = 0.04536
Mobility with disorder = 3.544e-07 cm2/Vs = 3.544e-11 m2/Vs
At 300 K: s = 2.7077, w0 = 1.395e+07 1/s, factor = 4.092e-03
At 300 K: mobility = 2.705e-09 cm2/Vs
At 300 K: sigma^2/(lambda kT) = 0.1580
Neglected effects at 400 K, as multipliers of the mobility:
  field 0.01 MV/cm (f = 0.0102): 1.0089
  field 0.1 MV/cm (f = 0.1015): 1.0925
  field 1.0 MV/cm (f = 1.0154): 2.3536
  field 4.0 MV/cm (f = 4.0616): 12.9643
  field for a 10 % rise = 0.1078 MV/cm
  solved/formula velocity at 1 MV/cm = 0.9931
  Marcus curvature: 0.9389, sigma^2/(lambda kT) = 0.1185
  nuclear tunnelling in w0: 1.5001
  curvature factor with quantum phonon: 0.9332
  adiabaticity parameter (small = non-adiabatic) = 0.0548
  filling c = 0.001: 1.0399, fugacity z = 1.323e-04
  Coulomb energy at 3.50 nm, eps_r = 20: 0.0206 eV
  neighbour correlation r = 0.3: 0.7340
  log-normal w0, delta = 1.0: 0.6065 (relative to median)
  Miller-Abrahams disorder factor = 0.00875
  rings of 57 sites, mobility/long-chain value, 10/50/90 %: 0.591 1.376 2.656
  chain length for 10 % sample spread = 2.373 um
  sideways hops, 5x5x80 sites: rate 0.01 w0: 1.932 +- 0.029; w0: 4.469 +- 0.078
  sideways hops, 8x8x80 sites: rate 0.01 w0: 1.937 +- 0.030; w0: 4.538 +- 0.075
  shift of the w0 result with cross-section = 1.54 %
```
